# Lorentzian Noise of a Two-Level Current with Unequal Dwell Times

## A trap that switches symmetrically

Consider a transistor current that jumps between two values separated by $\Delta I$. Suppose first that it leaves either value at the same constant rate $r$. Measured from its mean, the current is

$$\delta I(t)=\frac{\Delta I}{2}\,s(t),\qquad s=\pm1. \tag{1}$$

The product $s(t)s(0)$ is $+1$ after an even number of switches and $-1$ after an odd number. Since the rate is constant, the number $N$ of switches in a time $t>0$ has a Poisson distribution with mean $rt$. Therefore

$$\langle s(t)s(0)\rangle=\sum_{N=0}^{\infty}(-1)^N\frac{(rt)^N}{N!}e^{-rt}=e^{-2rt}. \tag{2}$$

The correlation decays at $2r$, twice the rate of leaving one level, because one switch reverses the sign of $s$ and does not merely erase its memory. The variance is $(\Delta I)^2/4$.

With unequal rates, the parity of $N$, together with the starting level, still gives the present level, but $N$ no longer has a Poisson distribution. A rate equation for the occupancy handles this case.

## Unequal capture and emission times

Let $n=1$ when the trap is filled and $n=0$ when it is empty. A filled trap usually lowers the current of an n-channel transistor, and we take this case, so

$$I(t)=I_0-\Delta I\,n(t). \tag{3}$$

The bias and temperature are fixed, $\Delta I$ is constant, and switching is instantaneous. An empty trap captures an electron with probability $dt/\tau_c$ in a short time $dt$; a filled trap emits with probability $dt/\tau_e$. These probabilities do not depend on how long the trap has been in its state.

The probability $Q(t)$ that an empty trap has remained empty obeys $Q(t+dt)=Q(t)(1-dt/\tau_c)$. Hence $Q=e^{-t/\tau_c}$, and the mean empty time is $\int_0^\infty Q\,dt=\tau_c$. Likewise, the mean filled time is $\tau_e$. The capture time is thus spent in the high-current state and the emission time in the low-current state.

Let $P(t)$ be the probability that the trap is filled. It is filled at $t+dt$ if it was filled and did not emit, or was empty and captured:

$$P(t+dt)=P(t)\left(1-\frac{dt}{\tau_e}\right)+[1-P(t)]\frac{dt}{\tau_c}.$$

Subtracting $P(t)$ and dividing by $dt$ gives

$$\frac{dP}{dt}=\frac{1}{\tau_c}-\left(\frac1{\tau_c}+\frac1{\tau_e}\right)P. \tag{4}$$

Define the relaxation time by

$$\frac1\tau=\frac1{\tau_c}+\frac1{\tau_e},\qquad \tau=\frac{\tau_c\tau_e}{\tau_c+\tau_e}. \tag{5}$$

Setting $dP/dt=0$ in (4) gives the stationary occupancy

$$p=\frac{\tau}{\tau_c}=\frac{\tau_e}{\tau_c+\tau_e},\qquad 1-p=\frac{\tau_c}{\tau_c+\tau_e}. \tag{6}$$

In terms of these quantities, (4) reads $dP/dt=-(P-p)/\tau$, so

$$P(t)=p+[P(0)-p]e^{-t/\tau}. \tag{7}$$

The rates add because a surplus of filled traps in an ensemble both increases emission and leaves fewer empty traps to capture. The relaxation time is therefore shorter than either mean dwell time. For $\tau_c=\tau_e=1/r$ it is $1/(2r)$, in agreement with (2).

## From occupancy to spectrum

Since $n$ is either 0 or 1, $n^2=n$. Its variance is $\langle n^2\rangle-\langle n\rangle^2=p-p^2$. Equation (3) multiplies this by $(-\Delta I)^2$, so the sign of the step drops out:

$$\sigma^2=(\Delta I)^2p(1-p)=(\Delta I)^2\frac{\tau_c\tau_e}{(\tau_c+\tau_e)^2}. \tag{8}$$

The product $n(t)n(0)$ is nonzero only if the trap is filled at both times. It is filled at time zero with probability $p$; given that start, (7) with $P(0)=1$ gives the later probability. For $t\ge0$,

$$\begin{aligned}
C(t)&=\langle\delta I(t)\delta I(0)\rangle\\
&=(\Delta I)^2\left\{p\left[p+(1-p)e^{-t/\tau}\right]-p^2\right\}\\
&=\sigma^2e^{-t/\tau}.
\end{aligned} \tag{9}$$

Stationarity makes $C(-t)=C(t)$, so the covariance at any lag is $\sigma^2e^{-|t|/\tau}$.

We use a one-sided spectral density $S(f)$, defined for positive frequency, whose integral is the full variance. It is twice the two-sided density. With $\omega=2\pi f$, the Wiener–Khinchin relation and the evenness of $C$ give

$$S(f)=2\int_{-\infty}^{\infty}C(t)e^{-i\omega t}dt
=4\int_0^\infty C(t)\cos\omega t\,dt. \tag{10}$$

The first factor of two folds negative frequencies onto positive ones, and the second comes from the two halves of the time axis. The required integral is

$$\int_0^\infty e^{-t/\tau}\cos\omega t\,dt
=\operatorname{Re}\frac{1}{1/\tau-i\omega}
=\frac{\tau}{1+\omega^2\tau^2}.$$

Thus

$$S(f)=\frac{4\sigma^2\tau}{1+(2\pi f\tau)^2}. \tag{11}$$

To display the two times, note from (5) and (8) that $\sigma^2=(\Delta I)^2\tau/(\tau_c+\tau_e)$. Insert this in (11), then divide numerator and denominator by $\tau^2$:

$$S(f)=\frac{4(\Delta I)^2}{(\tau_c+\tau_e)\left[(1/\tau_c+1/\tau_e)^2+(2\pi f)^2\right]}. \tag{12}$$

This is the spectrum of the fluctuation. The mean current would add a line at zero frequency, which has been removed by using $\delta I$.

## Integrated variance and limiting cases

The corner frequency is $f_c=1/(2\pi\tau)$, where $S$ is half its plateau. With $u=f/f_c=2\pi f\tau$ and $df=du/(2\pi\tau)$, the variance between $f_1$ and $f_2$ is

$$\int_{f_1}^{f_2}S\,df=\frac{2\sigma^2}{\pi}\left[\arctan\frac{f_2}{f_c}-\arctan\frac{f_1}{f_c}\right]. \tag{13}$$

For $f_1=0$ and $f_2\to\infty$ the bracket is $\pi/2$, and therefore

$$\int_0^\infty S(f)\,df=(\Delta I)^2\frac{\tau_c\tau_e}{(\tau_c+\tau_e)^2}. \tag{14}$$

Multiplying both times by the same factor moves the corner but leaves this area unchanged. At fixed $\Delta I$, the area is largest for $p=1/2$, when it is $(\Delta I)^2/4$.

The product $fS=(2\sigma^2/\pi)\,u/(1+u^2)$ has a derivative proportional to $1-u^2$. It therefore peaks at $f=f_c$, with height $\sigma^2/\pi$. A plot of $fS$ shows as a maximum the corner that $S$ itself shows as a gradual bend.

If filled intervals are short and rare, $\tau_e\ll\tau_c$, then $\tau\simeq\tau_e$ and

$$S(f)\simeq\frac{4(\Delta I)^2\tau_e^2}{\tau_c\left[1+(2\pi f\tau_e)^2\right]}. \tag{15}$$

The plateau has a simple reading. Nearly independent current pulses arrive at rate $1/\tau_c$, each carrying a missing charge $\Delta I\,t_e$. Poisson pulses have a one-sided low-frequency density of twice their rate times their mean-square charge. An exponential duration has $\langle t_e^2\rangle=2\tau_e^2$, which gives $4(\Delta I)^2\tau_e^2/\tau_c$. The opposite limit follows by exchanging the two times.

## What the switching instants determine

The spectrum can also be found from the jumps. This route shows which results need exponential dwell times. Let successive dwell times be independent, with means $\tau_c$ and $\tau_e$, and define

$$\phi_c(\omega)=\langle e^{-i\omega t_c}\rangle,\qquad \phi_e(\omega)=\langle e^{-i\omega t_e}\rangle.$$

The time derivative of the current is a train of impulses of alternating sign and weight $\Delta I$. There is one capture and one emission per mean cycle $\tau_c+\tau_e$. Starting at a capture, the correlation with that jump and all later jumps is

$$1-\phi_e+\phi_e\phi_c-\phi_e^2\phi_c+\cdots=\frac{1-\phi_e}{1-\phi_c\phi_e}.$$

Starting at an emission exchanges $c$ and $e$. Earlier jumps supply the complex conjugates. Adding all four sums counts each jump's correlation with itself twice, so 2 must be subtracted. The two-sided density of the derivative, per factor $(\Delta I)^2/(\tau_c+\tau_e)$, is

$$2\operatorname{Re}\frac{2-\phi_c-\phi_e}{1-\phi_c\phi_e}-2=2\operatorname{Re}R,\qquad R=\frac{(1-\phi_c)(1-\phi_e)}{1-\phi_c\phi_e}.$$

Differentiation multiplies a spectral density by $\omega^2$. Dividing by $\omega^2$ and doubling for the one-sided convention gives

$$S(f)=\frac{4(\Delta I)^2}{(\tau_c+\tau_e)\omega^2}\operatorname{Re}R. \tag{16}$$

Writing $a=1-\phi_c$ and $b=1-\phi_e$ turns the denominator of $R$ into $a+b-ab$, so

$$\frac1R=\frac1a+\frac1b-1. \tag{17}$$

For exponential dwells, $\phi_c=1/(1+i\omega\tau_c)$ and $1/a=1+1/(i\omega\tau_c)$, with a similar result for $b$. Then $1/R=1+1/(i\omega\tau)$, so $\operatorname{Re}R=\omega^2\tau^2/(1+\omega^2\tau^2)$. Equation (16) becomes (12).

Now let the dwell times have finite variances $v_c$ and $v_e$. At low frequency, $a\simeq i\omega\tau_c+\omega^2(v_c+\tau_c^2)/2$. Inverting this and the corresponding expression for $b$ gives

$$\frac1R\simeq\frac1{i\omega\tau}+K,\qquad K=\frac12\left(\frac{v_c}{\tau_c^2}+\frac{v_e}{\tau_e^2}\right). \tag{18}$$

Here $\tau$ is still the combination (5), though it need not be a relaxation time. It follows that $\operatorname{Re}R\simeq K\omega^2\tau^2$, so the plateau is $K$ times the exponential value. Exponential dwells have $v=\tau^2$ for their respective means, hence $K=1$. If capture instead requires two successive, independent steps with exponential durations of equal mean, $v_c=\tau_c^2/2$ and $K=3/4$. The plateau falls by a quarter because the empty times are more regular.

The total variance is unchanged: the fraction of time spent filled is still $\tau_e/(\tau_c+\tau_e)$, and (8) needs nothing more. For dwell distributions with smooth densities, $\phi_c$ and $\phi_e$ vanish at high frequency, $R\to1$, and

$$S(f)\to\frac{(\Delta I)^2}{\pi^2(\tau_c+\tau_e)f^2}. \tag{19}$$

If the step $\Delta I$ is known, this tail gives the number of sharp jumps per unit time, $2/(\tau_c+\tau_e)$. It ends at frequencies high enough to resolve the duration of a jump.

## What a measured spectrum leaves open

A Lorentzian supplies two numbers, its plateau $S(0)=4\sigma^2\tau$ and its corner. The model has three parameters, $\Delta I$, $\tau_c$ and $\tau_e$. Different traps can therefore have the same spectrum. If the step is known separately, set

$$v=p(1-p)=\frac{S(0)}{4\tau(\Delta I)^2},\qquad p=\frac{1\pm\sqrt{1-4v}}2. \tag{20}$$

By (6), $\tau_c=\tau/p$ and $\tau_e=\tau/(1-p)$. The two signs exchange the times, so the spectrum does not say which is capture. A time trace resolving the high and low levels does.

A finite record also loses slow fluctuations when its own mean is subtracted. For length $T$, the variance of that mean is

$$\begin{aligned}
\operatorname{Var}(\bar I)&=\frac{2\sigma^2}{T^2}\int_0^T(T-t)e^{-t/\tau}dt\\
&=\frac{2\sigma^2\tau}{T}\left[1-\frac{\tau}{T}\left(1-e^{-T/\tau}\right)\right].
\end{aligned} \tag{21}$$

The weight $T-t$ counts the pairs of instants separated by $t$. The expected variance within the record is $\sigma^2-\operatorname{Var}(\bar I)$. For $T\gg\tau$ its fractional deficit, relative to $\sigma^2$, is about $2\tau/T$.

## A small silicon transistor

Take an n-channel silicon transistor at 300 K with gate width $W=100$ nm, length $L=50$ nm and a 2.0 nm SiO$_2$ gate oxide of relative permittivity 3.9. The drain current is 1.0 µA and the transconductance is $g_m=20$ µS. Let $\tau_c=2.00$ ms and $\tau_e=0.50$ ms. These are rough typical values for a small device in moderate inversion; trap times vary widely between defects.

The oxide capacitance per area is $C_{ox}=3.9\,\epsilon_0/(2.0\ \text{nm})=1.727$ µF/cm². Treat the trapped electron as a uniform sheet of charge at the channel interface. It shifts the threshold by

$$\Delta V=\frac{q}{WLC_{ox}}=1.86\ \text{mV}.$$

For a small shift, the current step is

$$\Delta I=g_m\Delta V=(20\ \text{µS})(1.856\ \text{mV})=37.1\ \text{nA},$$

or 3.7% of the drain current. The occupancy and relaxation time are

$$p=\frac{0.50}{2.50}=0.20,\qquad \tau=\frac{(2.00)(0.50)}{2.50}\ \text{ms}=0.400\ \text{ms}.$$

The corner is $f_c=1/(2\pi\tau)=398$ Hz. Since $p(1-p)=0.16$,

$$\sigma^2=0.16\,(37.12\ \text{nA})^2=220\ \text{nA}^2,\qquad \sigma=14.8\ \text{nA}.$$

The plateau is $4\sigma^2\tau=3.53\times10^{-19}$ A²/Hz. The spectrum is half this at 398 Hz, where $fS$ reaches its maximum of 70.2 nA².

In a band from 1 Hz to 10 kHz, (13) gives 97.3% of the variance and an rms noise of 14.6 nA. Most of the missing part lies above the band: it is about $(2/\pi)(398/10^4)$ of the total, against $(2/\pi)(1/398)$ below it. A record of 79.6 ms, about $200\tau$, is needed to keep the expected variance loss to 1%. In a 2.0 ms record, just $5\tau$ long, (21) leaves 68% of the variance.

The ambiguity of the spectrum is visible here. A trap with both times equal to 0.80 ms and a step of 29.7 nA has the same $\tau$ and $\sigma^2$, hence the same spectrum at every frequency. Its time trace would have a smaller step and would spend half, not one fifth, of the time in the low state.

## How real devices move these numbers

The calculated step is uncertain even when the trap times are known, because real channels do not conduct uniformly and real traps lie at different depths. The estimate $g_m\Delta V$ also counts only the change in carrier number; a change in the trap's charge alters Coulomb scattering and hence the mobility, which can add to the step or subtract from it. If the same current and transconductance were confined to half the gate width, with the trap above that half, the active area would halve and the step would double. The rms noise would rise from 14.8 to 29.7 nA. In the other direction, a trap a distance $x$ inside the oxide has only the remaining thickness $t_{ox}-x$ between it and the gate. Its threshold shift is multiplied by $1-x/t_{ox}$. For a rough depth of 0.5 nm this factor is 0.75, and the variance falls to 56% of the interface value. For the smeared sheet, curvature matters less: an exponential current–voltage curve with the same initial slope gives a step of 36.4 nA instead of 37.1 nA. A real electron is a point charge that repels carriers within a nanometre or two by more than $k_BT$, so the local nonlinearity can be larger than this and the sheet value is only an estimate.

Other noise adds to the trap's spectrum. Taking full shot noise, $2qI_D=3.2\times10^{-25}$ A²/Hz, as an estimate of the white channel noise, the Lorentzian tail falls to it at roughly 400 kHz. The trap thus dominates this white noise throughout the measurement band.

Other oxide traps can be estimated from a density $N_t$ per volume and energy. The Fermi occupancy $F$ obeys $F(1-F)=-k_BT\,dF/dE$, so its integral over energy is $k_BT$. The mean sum of $p(1-p)$ over other traps is then $N_tk_BTWLt_{ox}$. For a rough density of $10^{17}$ cm$^{-3}$ eV$^{-1}$, uniform in energy and depth, this is 0.026. If each trap had the same step, their mean variance, summed over all frequencies, would be 16% of that of the trap considered. With the depth factor above, whose square averages to $1/3$ across the oxide, it would be about 5%. A measurement in a limited band would catch only part of it, because traps at different depths and energies can switch on very different time scales. This is an average over many devices: in one device a second active trap may be absent, or may contribute as much as the first.

Temperature can move the corner a long way. Let both times share a rough activation energy of 0.50 eV, and hold their ratio and $\Delta I$ fixed. Warming from 300 to 358 K then multiplies both rates by 23 and moves the corner to 9.1 kHz. The total variance is unchanged under these conditions, but the plateau falls by the same factor of 23. A band ending at 10 kHz would then contain little more than half the variance, so a fall in measured noise need not mean that the trap has become inactive. The two conditions are idealised: detailed balance ties $\tau_c/\tau_e$ to the trap level relative to the Fermi level in units of $k_BT$, capture and emission usually have different activation energies, and $g_m$ itself depends on temperature. In a real device the total variance therefore changes on warming as well.
